# Mirror selection rules for flexural phonons in flat and buckled honeycomb crystals: a numerical check

```python
# Result under test: in a flat honeycomb crystal the mirror z -> -z gives phonons and bands a parity.
# Anharmonic vertices with an odd number of flexural (ZA, ZO) legs vanish, and the linear vertex
# <m,k+q|dH|n,k> vanishes unless the product of the three parities is +1. With buckling d these
# vertices are odd in d. In an isolated sheet without spin-orbit coupling the long-wave ZA
# intraband coupling is D q^2 sin(theta/2) per unit height,
# D = (3/4) beta t2 d in the pi model, and for harmonic ZA phonons
# 1/tau = 3 kT D^2 E / (4 hbar kappa (hbar v)^2) to leading order at small E.
# Symbols: a lattice constant, b = a/sqrt3, k1,k2 Morse springs (1st, 2nd neighbours), kp stiffness
# of pyramidalization p, kappa bending rigidity, t1,t2 hoppings ~ exp(-beta(r/r0-1)),
# lam spin-orbit strength, theta scattering angle, E energy above the Dirac point. Units eV, Angstrom.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

a, mass, k1, k2, kp, alpha = 2.5, 12.0, 25.0, 5.0, 1.0, 2.0
t1, t2, beta, d0, temp, EF = 3.0, 0.3, 3.0, 0.3, 300.0, 0.1
es, Vss, Vsp, Vpps, Vppp = -9.0, -7.0, 6.0, 5.0, -3.0
b, area = a/np.sqrt(3), np.sqrt(3)*a*a/2
a1, a2 = np.array([a, 0, 0.]), np.array([a/2, np.sqrt(3)*a/2, 0.])
K = np.array([4*np.pi/(3*a), 0.])
hbar, kT = sc.hbar/sc.e, sc.k*temp/sc.e
omega = lambda s: s*np.sqrt(sc.e*1e20/(mass*sc.atomic_mass))   # s^2 = M omega^2
meV = lambda s: 1e3*hbar*omega(s)

def coeff(fun, x, n, rho=0.06, npt=16):
    # coefficient of z^n in fun(z x), for a batch x, by a contour sum on a circle
    scale = np.maximum(np.abs(x).reshape(len(x), -1).max(1), 1e-30)
    xs = rho*x/scale.reshape((-1,)+(1,)*(x.ndim-1))
    z = np.exp(2j*np.pi*np.arange(npt)/npt)
    c = np.tensordot(z**(-n), fun(z.reshape((-1,)+(1,)*x.ndim)*xs[None]), 1)/npt
    return c*((scale/rho)**n).reshape((-1,)+(1,)*(c.ndim-1))

def mixed(fun, fields):
    # mixed derivative along the given fields by polarization
    n, total = len(fields), 0
    for s in itertools.product((1, -1), repeat=n-1):
        x = fields[0]+sum(si*f for si, f in zip(s, fields[1:]))
        total = total+np.prod(s)*coeff(fun, x, n)
    return total/2**(n-1)

class Lattice:
    kap = np.array([0, 0, 0, 1, 1, 1])
    pi_, pj = [0, 0, 0, 0, 0, 1, 3, 3, 4], [3, 4, 5, 1, 2, 2, 4, 5, 5]
    stiff = np.array([k1]*3+[k2]*6+[kp]*2)
    def __init__(self, d):
        self.d, self.r1 = d, np.hypot(b, d)
        self.pos = self.geometry(d)
        self.sign = np.sign(self.raw(self.geometry(1.0))[9:])
        self.rest = np.array([self.r1]*3+[a]*6+[3*d]*2)
        assert np.abs(self.internal(np.zeros((6, 3)))).max() < 1e-12   # stress-free
        self.grad = coeff(self.internal, np.eye(18).reshape(18, 6, 3), 1).real.reshape(6, 3, 11)
    def geometry(self, d):
        A, B = np.array([0, 0, d/2]), (a1+a2)/3-np.array([0, 0, d/2])
        return np.array([A, A+a1, A+a2, B, B-a1, B-a2])
    def raw(self, x):
        dv = x[..., self.pj, :]-x[..., self.pi_, :]
        out = [np.sqrt((dv*dv).sum(-1))]
        for c, nb in ((0, [3, 4, 5]), (3, [0, 1, 2])):
            w = x[..., nb, :]-x[..., [c], :]
            tp = (w[..., 0, :]*np.cross(w[..., 1, :], w[..., 2, :])).sum(-1)
            out.append(tp[..., None]/(b*b*np.sqrt(3)/2))
        return np.concatenate(out, -1)
    def internal(self, u):
        c = self.raw(self.pos+u)
        c[..., 9:] *= self.sign
        return c-self.rest
    def energy(self, u):
        c = self.internal(u)
        morse = (self.stiff[:9]/(2*alpha**2)*(np.exp(-alpha*c[..., :9])-1)**2).sum(-1)
        return morse+0.5*kp*(c[..., 9:]**2).sum(-1)
    def G(self, q):
        w = self.grad*np.exp(1j*self.pos[:, :2]@q)[:, None, None]
        m = np.concatenate([w[:3].sum(0), w[3:].sum(0)], 0)
        return m.T*np.sqrt(self.stiff)[:, None]
    def modes(self, q):
        _, s, vh = np.linalg.svd(self.G(q), full_matrices=False)
        return s[::-1], vh[::-1].conj()
    def field(self, q, e):
        return e.reshape(-1, 2, 3)[:, self.kap, :]*np.exp(1j*self.pos[:, :2]@q)[None, :, None]
    def vertices(self, qs):
        idx = np.array(list(itertools.product(range(6), repeat=len(qs))))
        f = [self.field(q, self.modes(q)[1][idx[:, i]]) for i, q in enumerate(qs)]
        return np.abs(mixed(self.energy, f)).reshape((6,)*len(qs))

zweight = lambda e: np.abs(e[:, 2])**2+np.abs(e[:, 5])**2
flat, buck, sm1, sm2 = Lattice(0.0), Lattice(d0), Lattice(0.005), Lattice(0.01)
q1, q2, q4 = np.array([0.31, 0.12]), np.array([-0.08, 0.37]), np.array([0.17, -0.29])
Gv = 2*np.pi/a*np.array([1, 1/np.sqrt(3)])
u1, u2 = np.array([1.1, 0.5]), np.array([0.9, 0.7])
normal, umk, four = [q1, q2, -q1-q2], [u1, u2, Gv-u1-u2], [q1, q2, q4, -q1-q2-q4]
print(f"a = {a} A, b = {b:.4f} A, cell area = {area:.4f} A^2, M = {mass} u, d = 0 or {d0} A")
print(f"k1 = {k1}, k2 = {k2}, kp = {kp} eV/A^2, Morse alpha = {alpha} 1/A")
print(f"t1 = {t1} eV, t2 = {t2} eV, beta = {beta}")
print(f"es = {es}, Vss = {Vss}, Vsp = {Vsp}, Vpps = {Vpps}, Vppp = {Vppp} eV (ep = 0)")
print(f"q1 = {q1}, q2 = {q2}, q4 = {q4} 1/A; umklapp pair {u1}, {u2} 1/A")

# harmonic part
ia, ib = np.divmod(np.arange(36), 6)
for lat in (flat, buck):
    Dm = mixed(lat.energy, [lat.field(-q1, np.eye(6)[ia]), lat.field(q1, np.eye(6)[ib])])
    assert np.abs(Dm.reshape(6, 6)-lat.G(q1).conj().T@lat.G(q1)).max() < 1e-8
def parity(q):
    w = zweight(flat.modes(q)[1])
    assert np.all(np.minimum(w, 1-w) < 1e-14) and round(w.sum()) == 2
    return np.where(w > 0.5, -1, 1)
s, e = flat.modes(q1)
fq = abs(np.exp(1j*(flat.pos[3:, :2]@q1)).sum())
assert np.allclose(s[parity(q1) < 0], np.sqrt(kp)*np.array([3-fq, 3+fq]), rtol=1e-10)
print("flat hw(q1) =", np.round(meV(s), 2), "meV; parity", parity(q1))
s, e = buck.modes(q1)
assert 1e-4 < zweight(e)[0] < 1-1e-4
print("buckled hw(q1) =", np.round(meV(s), 2), "meV")
print("buckled z weight(q1) =", np.round(zweight(e), 4))
print(f"flat ZO at Gamma = {meV(6*np.sqrt(kp)):.1f} meV")
kappa = lambda d: 2*kp*(0.75*b*b-1.5*d*d)**2/area+3*np.sqrt(3)/8*k2*d*d
for lat in (flat, buck):
    for ang in (0.0, 0.4, 1.3):
        q = 1e-3*np.array([np.cos(ang), np.sin(ang)])
        s, e = lat.modes(q)
        num = 2*s[0]**2/(area*1e-12)
        assert abs(num/kappa(lat.d)-1) < 1e-3
        assert np.abs(e[0, :2]/e[0, 2]+1j*q*lat.d/2).max() < 5e-6
    print(f"d = {lat.d} A: kappa formula = {kappa(lat.d):.4f} eV, lattice = {num:.4f} eV")

# anharmonic selection rule
for name, qs in (("cubic normal", normal), ("cubic umklapp", umk), ("quartic", four)):
    V, prod = flat.vertices(qs), np.array(1)
    for q in qs:
        prod = np.multiply.outer(prod, parity(q))
    assert np.array_equal(V > 1e-6, prod > 0)
    assert (V < 1e-6).sum() == (6**len(qs)-2**len(qs))//2
    nb = (buck.vertices(qs) < 1e-6).sum()
    assert nb == 0
    print(f"{name}: zeros flat {(V < 1e-6).sum()} of {V.size} (max {V[prod < 0].max():.0e}), buckled {nb}")
Vf, Vb = flat.vertices(normal), buck.vertices(normal)
print(f"cubic partners of a ZA leg that vanish (flat): {(Vf[0] < 1e-6).sum()} of 36")
print(f"|V| ZA ZA ZA: flat {Vf[0,0,0]:.1e}, buckled {Vb[0,0,0]:.4f} eV/A^3")
print(f"|V| ZA TA TA: flat {Vf[0,1,1]:.1e}, buckled {Vb[0,1,1]:.4f} eV/A^3")
print(f"|V| ZA ZA TA: flat {Vf[0,0,1]:.4f}, buckled {Vb[0,0,1]:.4f} eV/A^3")
print(f"|V| ZA ZA ZA ZA flat: {flat.vertices(four)[0,0,0,0]:.4f} eV/A^4")
fl, h = [buck.field(q, buck.modes(q)[1][1])[0] for q in normal], 2e-3
fd = sum(np.prod(s)*buck.energy(h*sum(si*f for si, f in zip(s, fl)))
         for s in itertools.product((1, -1), repeat=3))/(8*h**3)
assert abs(abs(fd)-Vb[1, 1, 1]) < 1e-3*(1+Vb[1, 1, 1])
ratio = sm2.vertices(normal)[0, 0, 0]/sm1.vertices(normal)[0, 0, 0]
assert abs(ratio-2) < 0.02
print(f"ZA ZA ZA vertex, d = 0.01 over d = 0.005 A: {ratio:.4f}")

class Electrons:
    def __init__(self, lat, kind):
        self.lat, self.kind, self.n = lat, kind, (1 if kind == "pi" else 4)
        self.band = 1 if kind == "pi" else 4
        nn = lat.pos[3:]-lat.pos[0]
        self.bonds = [(0, 1, v) for v in nn]+[(1, 0, -v) for v in nn]
        if kind == "pi":
            self.bonds += [(i, i, s*v) for i in (0, 1) for s in (1, -1) for v in (a1, a2, a2-a1)]
        self.onsite = np.zeros((2, 2)) if kind == "pi" else np.diag([es, 0, 0, 0]*2)
        self.dt = [coeff(lambda x: self.hop(v+x, i == j), np.eye(3), 1) for i, j, v in self.bonds]
        self.t0 = [self.hop(v, i == j) for i, j, v in self.bonds]
        ek = self.eig(K)[0]
        assert abs(ek[self.band]-ek[self.band-1]) < 1e-10
        self.ED = ek[self.band]
        self.hv = (self.eig(K+np.array([1e-6, 0]))[0][self.band]-self.ED)/1e-6
    def hop(self, v, second):
        r = np.sqrt((v*v).sum(-1))
        f = np.exp(-beta*(r/(a if second else self.lat.r1)-1))[..., None, None]
        if self.kind == "pi":
            return -(t2 if second else t1)*f
        l = v/r[..., None]
        T = np.zeros(v.shape[:-1]+(4, 4), complex)
        T[..., 0, 0], T[..., 0, 1:], T[..., 1:, 0] = Vss, Vsp*l, -Vsp*l
        ll = l[..., :, None]*l[..., None, :]
        T[..., 1:, 1:] = Vpps*ll+Vppp*(np.eye(3)-ll)
        return T*f
    def H(self, k, disp=None):
        n, m = self.n, self.onsite.astype(complex)
        for (i, j, v), t in zip(self.bonds, self.t0):
            t = t if disp is None else self.hop(v+disp[j]-disp[i], i == j)
            m[i*n:i*n+n, j*n:j*n+n] += t*np.exp(1j*v[:2]@k)
        return m
    def eig(self, k, disp=None):
        return np.linalg.eigh(self.H(k, disp))
    def dH(self, k, q, e):
        n, e = self.n, e.reshape(2, 3)
        m = np.zeros((2*n, 2*n), complex)
        for (i, j, v), g in zip(self.bonds, self.dt):
            du = e[j]*np.exp(1j*v[:2]@q)-e[i]
            m[i*n:i*n+n, j*n:j*n+n] += np.tensordot(du, g, 1)*np.exp(1j*v[:2]@k)
        return m
    def g(self, k, q, e):
        return np.abs(self.eig(k+q)[1].conj().T@self.dH(k, q, e)@self.eig(k)[1])
    def contour(self, E, phi):
        nh = np.array([np.cos(phi), np.sin(phi)])
        fun = lambda r: self.eig(K+r*nh)[0][self.band]-self.ED-E
        r = brentq(fun, 0.2*E/self.hv, 3*E/self.hv, xtol=1e-17, rtol=1e-13)
        return K+r*nh, r, (fun(1.001*r)-fun(0.999*r))/(0.002*r)
    def D_eff(self, E, p1, p2):
        ki, kf = self.contour(E, p1)[0], self.contour(E, p2)[0]
        q = kf-ki
        g = self.g(ki, q, self.lat.modes(q)[1][0])[self.band, self.band]
        return np.sqrt(2)*g/((q@q)*abs(np.sin((p2-p1)/2)))
    def rate(self, E, nang, phi0=0.3):
        ki, total = self.contour(E, phi0)[0], 0.0
        for th in (np.arange(nang)+0.5)*2*np.pi/nang:
            kf, r, slope = self.contour(E, phi0+th)
            s, e = self.lat.modes(kf-ki)
            w = omega(s[0])
            l2 = 1e20*sc.hbar/(2*mass*sc.atomic_mass*w)
            g = self.g(ki, kf-ki, e[0])[self.band, self.band]
            total += r/slope*l2*g*g/np.tanh(hbar*w/(2*kT))*(1-np.cos(th))*2*np.pi/nang
        return 2*np.pi/hbar*area/(4*np.pi**2)*total

spf, spb, pif, pib = [Electrons(l, n) for n in ("sp3", "pi") for l in (flat, buck)]
k, q = K+np.array([0.10, 0.05]), np.array([0.15, 0.11])
print(f"electron test point: k-K = {k-K}, q = {q} 1/A")
def band_parity(kk):
    c = spf.eig(kk)[1]
    w = np.abs(c[3])**2+np.abs(c[7])**2
    assert np.all(np.minimum(w, 1-w) < 1e-14)
    return np.where(w > 0.5, -1, 1)
ef, eb = flat.modes(q)[1], buck.modes(q)[1]
for nu in range(6):
    allowed = np.outer(band_parity(k+q), band_parity(k))*parity(q)[nu] > 0
    assert np.array_equal(spf.g(k, q, ef[nu]) > 1e-8, allowed)
    assert np.all(spb.g(k, q, eb[nu]) > 1e-8)
gf, gb = spf.g(k, q, ef[0]), spb.g(k, q, eb[0])
print(f"ZA band pairs with zero vertex: flat {(gf < 1e-8).sum()} of 64, buckled {(gb < 1e-8).sum()}")
print(f"|g| ZA pi*-pi*: flat {gf[4,4]:.1e}, buckled {gb[4,4]:.5f} eV/A")
print(f"|g| ZA pi*-pi flat {gf[4,3]:.1e}; largest from pi* into sigma flat {gf[:,4].max():.4f} eV/A")
print(f"|g| TA pi*-pi* flat {spf.g(k, q, ef[1])[4,4]:.4f} eV/A")
ratio = (Electrons(sm2, "sp3").g(k, q, sm2.modes(q)[1][0])[4, 4]
         / Electrons(sm1, "sp3").g(k, q, sm1.modes(q)[1][0])[4, 4])
assert abs(ratio-2) < 0.02
print(f"ZA intraband vertex, d = 0.01 over d = 0.005 A: {ratio:.4f}")

# frozen ZO displacement: slope and curvature of band energies
zo = np.array([[0, 0, 1.], [0, 0, -1.]])
slope = (spb.eig(k, 1e-4*zo)[0]-spb.eig(k, -1e-4*zo)[0])/2e-4
assert np.abs(np.abs(slope)-np.diag(spb.g(k, 0*q, zo))).max() < 1e-5 and abs(slope[4]) > 1e-3
assert np.abs(spf.eig(k, 0.05*zo)[0]-spf.eig(k, -0.05*zo)[0]).max() < 1e-11
e0 = pif.eig(k)[0]
curv = (pif.eig(k, 1e-3*zo)[0][1]+pif.eig(k, -1e-3*zo)[0][1]-2*e0[1])/1e-6
curv_f = -4*beta*(e0[1]-e0[0])/2/b**2
assert abs(curv/curv_f-1) < 1e-4
print(f"frozen ZO, buckled sp3: dE(pi*)/du = {slope[4]:.4f} eV/A")
print(f"frozen ZO, flat pi: t1|f| = {(e0[1]-e0[0])/2:.4f} eV, E'' = {curv:.4f} eV/A^2")

# spin-orbit coupling in the flat lattice
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = np.zeros((8, 8), complex)
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L = np.zeros((4, 4), complex)
    L[j+1, l+1], L[l+1, j+1] = -1j, 1j
    LS += np.kron(L, pauli[i]/2)
mirror = np.kron([1, 1, 1, -1]*2, [1, -1])
def spin_state(kk, lam, label):
    Hs = np.kron(spf.H(kk), np.eye(2))+lam*np.kron(np.eye(2), LS)
    assert np.abs(Hs[np.ix_(mirror > 0, mirror < 0)]).max() < 1e-13
    v = np.zeros(16, complex)
    v[mirror == label] = np.linalg.eigh(Hs[np.ix_(mirror == label, mirror == label)])[1][:, 4]
    return v
dHs, flip = np.kron(spf.dH(k, q, ef[0]), np.eye(2)), []
for lam in (0.005, 0.01):
    same = abs(spin_state(k+q, lam, 1).conj()@dHs@spin_state(k, lam, 1))
    flip.append(abs(spin_state(k+q, lam, -1).conj()@dHs@spin_state(k, lam, 1)))
    assert same < 1e-11 and flip[-1] > 1e-8
    print(f"lam = {lam} eV: ZA same-label {same:.0e}, spin-flip {flip[-1]:.3e} eV/A")
assert abs(flip[1]/flip[0]-2) < 0.04

# long-wave form of the ZA coupling in the buckled lattice, linear term in k extrapolated away
D, hv = 0.75*beta*t2*d0, np.sqrt(3)*a*t1/2
assert abs(pib.hv/hv-1) < 1e-4
angles = ((0.3, 1.4), (1.0, 3.9), (-0.7, 1.5), (2.2, 0.1))
ext = lambda m: np.array([2*m.D_eff(5e-4, *p)-m.D_eff(1e-3, *p) for p in angles])
Dpi, Dsp = ext(pib), ext(spb)
assert np.abs(Dpi/D-1).max() < 2e-3
assert Dsp.min() > 1e-2 and np.ptp(Dsp) < 3e-3*Dsp.mean()
print(f"pi model: hbar v = {hv:.4f} eV A, D formula = {D:.4f}, lattice = {Dpi.mean():.4f} eV A")
print(f"sp3 model buckled: hbar v = {spb.hv:.4f} eV A, D = {Dsp.mean():.4f} eV A")

# transport rate from one ZA phonon
rate_f = lambda E, DD, v: 3*kT*DD**2*E/(4*hbar*kappa(d0)*v**2)
for m, DD, v in ((pib, D, hv), (spb, Dsp.mean(), spb.hv)):
    rr = [m.rate(E, 12)/rate_f(E, DD, v) for E in (2e-3, 1e-3)]
    assert abs(2*rr[1]-rr[0]-1) < 1e-2
    lat_rate = m.rate(EF, 24)
    print(f"{m.kind}: lattice/formula rate at 2 and 1 meV = {rr[0]:.4f}, {rr[1]:.4f}")
    print(f"{m.kind}: 1/tau formula = {rate_f(EF, DD, v):.3e} 1/s, lattice = {lat_rate:.3e} 1/s")
    print(f"{m.kind}: tau formula = {1e12/rate_f(EF, DD, v):.1f} ps, lattice = {1e12/lat_rate:.1f} ps")
kF = EF/hv
print(f"E = {EF} eV, T = {temp} K, kT = {1e3*kT:.2f} meV, kF (pi) = {kF:.5f} 1/A")
print(f"buckled ZA energy at q = 2kF: {meV(buck.modes(np.array([2*kF, 0]))[0][0]):.5f} meV")
flat_rate = spf.rate(EF, 12)
assert flat_rate < 1e-6*spb.rate(EF, 12)
print(f"flat sp3 one-ZA rate (rounding noise only): {flat_rate:.0e} 1/s")
print("every check passed")
```

Output:

```
a = 2.5 A, b = 1.4434 A, cell area = 5.4127 A^2, M = 12.0 u, d = 0 or 0.3 A
k1 = 25.0, k2 = 5.0, kp = 1.0 eV/A^2, Morse alpha = 2.0 1/A
t1 = 3.0 eV, t2 = 0.3 eV, beta = 3.0
es = -9.0, Vss = -7.0, Vsp = 6.0, Vpps = 5.0, Vppp = -3.0 eV (ep = 0)
q1 = [0.31 0.12], q2 = [-0.08  0.37], q4 = [ 0.17 -0.29] 1/A; umklapp pair [1.1 0.5], [0.9 0.7] 1/A
flat hw(q1) = [  3.18  20.9   45.08 108.81 162.98 163.33] meV; parity [-1  1  1 -1  1  1]
buckled hw(q1) = [  3.4   20.9   41.95 119.22 159.63 160.36] meV
buckled z weight(q1) = [0.9976 0.     0.0218 0.9782 0.     0.0023]
flat ZO at Gamma = 112.0 meV
d = 0.0 A: kappa formula = 0.9021 eV, lattice = 0.9021 eV
d = 0.3 A: kappa formula = 1.0452 eV, lattice = 1.0452 eV
cubic normal: zeros flat 104 of 216 (max 9e-13), buckled 0
cubic umklapp: zeros flat 104 of 216 (max 4e-13), buckled 0
quartic: zeros flat 640 of 1296 (max 3e-11), buckled 0
cubic partners of a ZA leg that vanish (flat): 20 of 36
|V| ZA ZA ZA: flat 7.6e-16, buckled 0.0029 eV/A^3
|V| ZA TA TA: flat 1.5e-14, buckled 0.0559 eV/A^3
|V| ZA ZA TA: flat 0.0506, buckled 0.0529 eV/A^3
|V| ZA ZA ZA ZA flat: 0.5033 eV/A^4
ZA ZA ZA vertex, d = 0.01 over d = 0.005 A: 2.0001
electron test point: k-K = [0.1  0.05], q = [0.15 0.11] 1/A
ZA band pairs with zero vertex: flat 40 of 64, buckled 0
|g| ZA pi*-pi*: flat 7.7e-16, buckled 0.00488 eV/A
|g| ZA pi*-pi flat 9.0e-16; largest from pi* into sigma flat 0.9341 eV/A
|g| TA pi*-pi* flat 0.0002 eV/A
ZA intraband vertex, d = 0.01 over d = 0.005 A: 1.9994
frozen ZO, buckled sp3: dE(pi*)/du = -8.2647 eV/A
frozen ZO, flat pi: t1|f| = 0.7192 eV, E'' = -4.1424 eV/A^2
lam = 0.005 eV: ZA same-label 7e-16, spin-flip 3.275e-05 eV/A
lam = 0.01 eV: ZA same-label 7e-16, spin-flip 6.551e-05 eV/A
pi model: hbar v = 6.4952 eV A, D formula = 0.2025, lattice = 0.2025 eV A
sp3 model buckled: hbar v = 5.7987 eV A, D = 0.4139 eV A
pi: lattice/formula rate at 2 and 1 meV = 1.0060, 1.0030
pi: 1/tau formula = 2.739e+09 1/s, lattice = 3.625e+09 1/s
pi: tau formula = 365.1 ps, lattice = 275.9 ps
sp3: lattice/formula rate at 2 and 1 meV = 1.0044, 1.0022
sp3: 1/tau formula = 1.436e+10 1/s, lattice = 1.770e+10 1/s
sp3: tau formula = 69.7 ps, lattice = 56.5 ps
E = 0.1 eV, T = 300.0 K, kT = 25.85 meV, kF (pi) = 0.01540 1/A
buckled ZA energy at q = 2kF: 0.02976 meV
flat sp3 one-ZA rate (rounding noise only): 2e-12 1/s
every check passed
```
